# Formation energy of a doubly positive donor under negative gate bias, part 2

A negative gate lowers the local Fermi level in an n-type oxide film and so changes the energy needed to form oxygen vacancies. The problem here is to find the lowering $\delta$ that a gate produces when the new vacancies are themselves charged donors.

An electron has charge $-e$, with $e>0$. The contacts have electrochemical potential $\mu_e$, and the removed atom has the fixed energy $\mu_a$ in its reservoir. The potential in the film is $\phi(x)$, zero at flat band. The local Fermi level above the valence-band edge is $E_F=E_F^0+e\phi$, and its lowering is $\delta=-e\phi$.

**Lemma 1.** The formation energy of the vacancy in charge state $q$ (charge $+qe$) is

$$E_q=A_q+q\,E_F(x_0),$$

where $x_0$ is the position of the defect and $A_q$ does not depend on the Fermi level. This rests on assumption 4, among others: the surroundings respond linearly to the charge of the defect, and this response is the same with and without gate bias.

The neutral vacancy costs $E_0$. With $\varepsilon$ the $(2+/0)$ level and $\delta_{th}=E_F^0-\varepsilon$, the doubly positive one costs

$$E_{2+}=E_0+2(\delta_{th}-\delta).$$

The singly positive state has $E_{1+}=E_0+(E_F-\varepsilon)+\Delta$ with $\Delta>0$. If the vacancy is neutral at first and ends doubly positive, its total formation free energy falls by about $2(\delta-\delta_{th})$. In equilibrium, when few of the $N_s$ sites per volume are vacant, the density of doubly positive vacancies is $c=N_se^{-E_{2+}/k_BT}$, at temperature $T$. A Gaussian spread of $E_{2+}$ from site to site has standard deviation $\sigma$.

The film occupies $0\le x\le t$ and has permittivity $\epsilon$. An insulator of capacitance $C$ per area separates its front, $x=0$, from the gate. The gate voltage $V<0$ is counted from flat band. The field at the back, $x=t$, is zero. The film contains $N_D$ shallow donors per volume, all ionized, and created doubly positive donors of density $c(x)$, with $S=\int_0^tc\,dx$ per area. Electrons and holes are negligible, and there is no further charge at the interfaces. The electrostatics is mean field: each donor feels the potential averaged over the plane.

**Theorem 2.** Under these assumptions the lowering of the Fermi level at the front is

$$\delta_s=e|V|-\frac{e^2N_Dt}{C}-\frac{2e^2S}{C}. \tag{1}$$

If the created donors are in equilibrium and dilute, the field strength $F_s=\phi'(0)$ in the film at its front obeys

$$\tfrac12\epsilon F_s^2=k_BT\,(c_s-c_b)+eN_D(\phi_b-\phi_s), \tag{2}$$

where $s$ and $b$ denote front and back.

**Proof of (1).** The electric displacement in the insulator, counted from the gate towards the film, is $C(V-\phi_s)$. It continues into the film at $x=0$ and is zero at $x=t$. By Gauss's law its increase across the film equals the charge per area, $Q=eN_Dt+2eS$:

$$0-C(V-\phi_s)=Q\quad\Rightarrow\quad\phi_s=V+\frac QC .$$

Multiply by $-e$ and use $V=-|V|$ to obtain $\delta_s=e|V|-eQ/C$, which is (1).

**Proof of (2).** Poisson's equation is $\epsilon\phi''=-\rho$ with $\rho=eN_D+2ec$. Multiply it by $\phi'$ and integrate over the film. The left side is

$$\epsilon\int_0^t\phi'\phi''\,dx=\tfrac12\epsilon\left[\phi'(t)^2-\phi'(0)^2\right]=-\tfrac12\epsilon F_s^2 ,$$

because $\phi'(t)=0$. The right side is $-\int\rho\,\phi'\,dx=-\int_{\phi_s}^{\phi_b}\rho\,d\phi$. Therefore

$$\tfrac12\epsilon F_s^2=\int_{\phi_s}^{\phi_b}(eN_D+2ec)\,d\phi .$$

Since $E_{2+}$ contains $2e\phi$, the density varies as $c\propto e^{-2e\phi/k_BT}$. Hence $dc=-(2e/k_BT)\,c\,d\phi$, that is, $2ec\,d\phi=-k_BT\,dc$. This part of the integral is $-k_BT(c_b-c_s)=k_BT(c_s-c_b)$. The constant $N_D$ gives the other term. $\blacksquare$

Equation (2) balances pressures. The field draws the positive donors towards the gate, and the ideal-gas pressure $k_BTc$ of the equilibrated donors opposes their concentration at the front.

### Without new donors

Set $c=0$. Then $\phi''=-eN_D/\epsilon$, and with $\phi'(t)=0$

$$\phi'(x)=\frac{eN_D}{\epsilon}(t-x),\qquad \phi_b-\phi_s=\frac{eN_Dt^2}{2\epsilon}.$$

The lowering at the back is smaller than at the front by $e^2N_Dt^2/2\epsilon$. Once the film is fully depleted its charge no longer changes, and by (1) each further volt on the gate lowers the Fermi level by 1 eV throughout the film. This holds only while nothing else in the film can be charged. Near flat band it fails, because electrons remain.

### With new donors

By (1), each created donor reduces the $\delta_s$ that favours the creation of the next. If the created charge is ignored, the reduction of $E_{2+}$ at the front is overestimated by $4e^2S/C$.

The feedback also limits $\delta_s$. Set $E_{2+}=k_BT\ln(N_s/c_s)$ in $E_{2+}=E_0+2(\delta_{th}-\delta_s)$ and solve:

$$\delta_s=\delta_{th}+\tfrac12E_0-\tfrac12k_BT\ln\frac{N_s}{c_s}. \tag{3}$$

In the dilute regime $\delta_s$ stays below $\delta_{th}+E_0/2$ and grows only with the logarithm of the donor density. When the first term on the right of (2) dominates and $c_b\ll c_s$, we have $F_s\propto\sqrt{c_s}$. Equation (3) then says that $\delta_s$ rises by $k_BT\ln r$ when the field grows by a factor $r$. The voltage across the insulator is proportional to $F_s$. Once it is much larger than $k_BT/e$, most of any further gate voltage therefore falls across the insulator.

### Example: an oxide channel on HfO$_2$

The channel is 30 nm thick, with relative permittivity 10, a gap of 3.1 eV and $N_D=1.0\times10^{17}$ cm$^{-3}$. Both bands have an effective density of states of $5.0\times10^{18}$ cm$^{-3}$. The insulator is 40 nm of HfO$_2$ with relative permittivity 20, a rough typical value. The temperature is 333.15 K, so $k_BT=0.02871$ eV. The vacancy has $E_0=2.0$ eV, $\varepsilon=2.2$ eV, $\Delta=0.2$ eV and $N_s=5.0\times10^{22}$ cm$^{-3}$. These defect values are round choices.

At flat band the electron density equals $N_D$, so the Fermi level lies $k_BT\ln50=0.112$ eV below the conduction band:

$$E_F^0=3.1-0.112=2.988\ \text{eV},\qquad\delta_{th}=2.988-2.2=0.788\ \text{eV}.$$

The doubly positive state then costs $2.0+2(0.7877)=3.575$ eV, and the vacancy is neutral. The capacitance is $C=0.443$ μF/cm$^2$. The shallow donors cost $eN_Dt/C=0.109$ V of gate voltage, and the potential changes by 0.081 V across the depleted film.

Poisson's equation was solved on 601 grid points by Newton's method, including electrons, holes and, for the equilibrium case, vacancies in all three charge states. At the front of the film it gives:

| $V$ (V) | $\delta_s$, none created (eV) | $\delta_s$, equilibrium (eV) | $E_{2+}$, equilibrium (eV) | $S$ (cm$^{-2}$) |
|---|---|---|---|---|
| −1.0 | 0.891 | 0.891 | 1.793 | $1.2\times10^{-11}$ |
| −1.5 | 1.391 | 1.391 | 0.793 | $1.5\times10^{4}$ |
| −2.0 | 1.891 | 1.646 | 0.283 | $3.4\times10^{11}$ |
| −2.5 | 2.391 | 1.672 | 0.231 | $9.9\times10^{11}$ |

At $-1.5$ V the new donors are too few to matter. Equation (1) gives $\delta_s=1.5-0.109=1.391$ eV, and $E_{2+}=3.575-2(1.391)=0.793$ eV. Between $-1.0$ and $-1.5$ V, $\delta_s$ rises by 0.5 eV, so the density should grow by $e^{1.0/0.02871}\approx1.3\times10^{15}$. The two values of $S$ have this ratio.

At $-2.0$ V the result without new donors would be $E_{2+}=3.575-2(1.891)=-0.21$ eV. A negative value means that the dilute formula would predict more vacancies than there are sites. The equilibrium solution has $3.4\times10^{11}$ donors per cm$^2$ instead. They reduce $\delta_s$ by $2e^2S/C=0.245$ eV, to 1.646 eV, and $E_{2+}$ is 0.283 eV.

The reduction of $E_{2+}$ from flat band is $2\delta_s=3.29$ eV, or $5.28\times10^{-19}$ J. The vacancy was neutral at first, however, so the fall that controls its total density is $2(1.646-0.788)=1.72$ eV.

The donors gather at the front, where their density is $2.6\times10^{18}$ cm$^{-3}$, against $1.5\times10^{15}$ cm$^{-3}$ at the back. The field $F_s$ is 0.177 MV/cm, and both sides of (2) are about 13.8 kPa. The created donors supply $k_BTc_s\approx12.1$ kPa of this.

From $-2.0$ to $-2.5$ V, $\delta_s$ rises by only 0.026 eV. The voltage across the insulator rises from 0.354 to 0.828 V, and $F_s$ by the same factor 2.34. The limiting law gives $k_BT\ln2.34=0.024$ eV. It leaves out the shallow-donor term of (2), which supplies about an eighth of the pressure at $-2.0$ V.

### Sizes of the neglected effects

**Gate and carriers.** The largest HfO$_2$ field in the table is 0.21 MV/cm, against a rough breakdown field of 4 MV/cm. For a rectangular barrier of 1.5 eV and a tunnelling mass of 0.2 electron masses, the factor $e^{-2\kappa t_{ins}}$, where $\kappa$ is the decay constant of the wave function and $t_{ins}$ the insulator thickness, is about $10^{-97}$. This rules out direct tunnelling only. Leakage through defects in the HfO$_2$ is not included. Degeneracy of the electrons moves $E_F^0$ by 0.0002 eV. At $-2.0$ V the hole density at the front is below 0.1 cm$^{-3}$.

**The defect's extent.** An offset of 0.2 nm between the centre of the charge $2e$ and the site costs 0.007 eV in the field $F_s$ at $-2.0$ V. This is small beside $2\delta_s$.

**Repulsion between donors.** Mean field contains the average repulsion but not the tendency of the donors to avoid one another. At $-2.0$ V most donors lie in a layer whose thickness is of the order $S/c_s\approx1.3$ nm, so their spacing follows from the density per area: $S^{-1/2}\approx17$ nm. Two charges $2e$ at that distance would repel with about 0.03 eV deep inside a thick film, and with about 0.02 eV next to the HfO$_2$, whose permittivity is higher. Both values are comparable with $k_BT$, so mean field is only a rough approximation there.

**Attraction to the interface.** The higher permittivity $\epsilon_{ins}$ of the HfO$_2$ also attracts each donor. At a distance $d$ from a sharp interface the image energy is

$$\frac{(2e)^2}{16\pi\epsilon d}\,\frac{\epsilon-\epsilon_{ins}}{\epsilon+\epsilon_{ins}},$$

about $-0.04$ eV at $d=1.3$ nm. The example leaves it out. It does not depend on the gate voltage, so it leaves the shift of $-2\delta$ at a given site unchanged. It grows as $1/d$, however, and reaches about $-0.16$ eV, several $k_BT$, at $d=0.3$ nm. The donors therefore crowd more strongly towards the interface than the calculated profile shows, and $\delta_s$ is lower. The drop depends on how close the first sites lie to the interface. It is below half the image energy of those sites, and for a closest distance of a few tenths of a nanometre it amounts to several hundredths of an eV.

**Screening by electrons.** At flat band the free electrons, with a Debye length $\lambda_D\approx13$ nm, screen the charge $2e$ and lower its energy by up to $(2e)^2/(8\pi\epsilon\lambda_D)\approx0.02$ eV. In the depleted film they are gone. Assumption 4 is broken by this amount between flat band and depletion.

**Disorder.** A spread $\sigma=0.1$ eV lowers the effective $E_{2+}$ by $\sigma^2/(2k_BT)=0.174$ eV in the dilute regime. The sites that dominate the average lie $\sigma^2/k_BT=0.35$ eV below the mean. At $-1.5$ V they still have positive energy. At $-2.0$ V, with the mean held at 0.283 eV, they would not, and the dilute correction would overstate the density. The mean does not stay there: the extra donors lower $\delta_s$ by nearly half of the 0.174 eV, about 0.08 eV, and raise the mean to about 0.44 eV. The dominant sites then lie only about $3k_BT$ above zero, so the dilute correction is still somewhat too large.

### Equilibrium is not a rate

A lower formation energy makes more vacancies stable. It does not show that they form during a stress. Let creation at one site have a barrier $E_b$ and a rate $\nu e^{-E_b/k_BT}$, with an assumed attempt frequency $\nu=10^{13}$ s$^{-1}$. In $10^4$ s a given site reacts on average once if

$$E_b=k_BT\ln(10^{13}\times10^4)=1.12\ \text{eV}.$$

Equilibrium needs only the fraction $e^{-E_{2+}/k_BT}$ of the sites to react. At the initial rate this takes the time

$$\frac{e^{-E_{2+}/k_BT}}{\nu e^{-E_b/k_BT}}=\frac1\nu\,e^{(E_b-E_{2+})/k_BT},$$

so the admissible barrier is higher by $E_{2+}$. At the front, at $-2.0$ V, it is about $1.124+0.283=1.41$ eV.

A path on which the neutral vacancy forms first and then loses its electrons has a barrier of at least $E_0=2.0$ eV. The waiting time per site is then at least $1.8\times10^{17}$ s, and even the small equilibrium fraction would need about $10^{13}$ s. With these parameters the dark equilibrium at $-2.0$ V is not reached by that path. A path on which the electrons leave while the atom is moving may have a lower barrier, which the present model does not supply.

### Light, and removal of the bias

Under light, electrons and holes have different quasi-Fermi levels, and a single $E_F$ no longer exists. If the defect exchanges electrons mainly with one carrier population, and fast enough to be in equilibrium with it, Lemma 1 holds with $\mu_e$ replaced by the quasi-Fermi level of that population. If capture from both bands matters, the charge states follow from rates, and $2\delta$ does not by itself fix their densities.

When the bias is removed and equilibrium is restored, the Fermi level returns to 2.988 eV and the doubly positive state again costs 3.575 eV. The donors have then recaptured electrons and nearly all the vacancies have disappeared. If the donors keep their charge and their places instead, the gate voltage needed for a given potential at the front of the depleted film is shifted by $-2eS/C=-0.245$ V for the donors created at $-2.0$ V. Near flat band the shift is smaller, because electrons gather around the donors inside the film and screen part of their charge.

### Relation to real transistors

Thickness, gap, permittivity and shallow-donor density of the example lie in the rough range of amorphous-oxide thin-film transistors. The gate voltages are small compared with stress tests on thicker insulators, which may use some tens of volts. The defect energies are the least certain inputs: at a given Fermi level, an error in $E_0$ enters $E_{2+}$ in full, and an error in $\varepsilon$ enters it twice.

The assumption most clearly broken in real films is that nothing else in the gap can be charged. Such films contain occupied deep states, and these lose electrons once the local Fermi level falls below their level. States lying lower than it reaches, which is 1.34 eV above the valence band at the front at $-2.0$ V, stay filled and have no effect. If $10^{17}$ cm$^{-3}$ of existing deep donors with a level as high as $\varepsilon$ each give up two electrons, they take 0.217 eV from $\delta_s$. At $-1.5$ V this would leave 1.17 eV instead of 1.39 eV and raise $E_{2+}$ from 0.79 to 1.23 eV. Ten times as many would take 2.2 eV if all were emptied, more than a gate at $-2.0$ V can supply. They would then empty only in part, beginning at the front, and $\delta_s$ would again be smaller than without them. For a real device, $\delta$ therefore has to come from its actual density of gap states, and $2\delta$ is the reduction for that self-consistent value, provided that the oxygen leaves as a neutral atom to a reservoir of fixed $\mu_a$. If it stays in the film as an interstitial that binds the two electrons, the pair has no net charge, and its formation energy changes only by twice the difference of $\delta$ between the two sites.
